# Delocalization Index and Transferred Charge in a Two-Centre Bond

## Result and conventions

Two electrons of opposite spin occupy the orbital

\[
\varphi=a\,\chi_A+b\,\chi_B,\qquad \langle\chi_A|\chi_B\rangle=0,\qquad |a|^2+|b|^2=1 ,
\]

where \(\chi_A,\chi_B\) are normalized atomic functions and \(a,b\) may be complex. Let \(N_A,N_B\) be the operators that count electrons in the two functions. The delocalization index is

\[
\delta=2\big(\langle N_A\rangle\langle N_B\rangle-\langle N_AN_B\rangle\big),
\]

and the transferred charge, in electrons and counted from one electron per centre, is

\[
Q=\langle N_B\rangle-1 .
\]

Positive \(Q\) means that B holds more than one electron of the pair. Whether B has gained electrons relative to its neutral atom depends on how many that atom brings to the bond. The result is

\[
\boxed{\;\delta=1-Q^2\;}
\]

The phrase "counted from one electron per centre" is a condition of the result. If the neutral atoms bring unequal numbers of electrons to the bond, the net transfer differs from \(Q\) and the formula changes, as shown below for GeTe. Charges are in electrons and energies in eV.

## Proof

The pair state is \(\varphi(1)\varphi(2)\) times a normalized spin singlet. The counting operators do not act on spin, so the spin factor contributes 1 to every average.

Let \(p_A=|\chi_A\rangle\langle\chi_A|\) and \(p_B=|\chi_B\rangle\langle\chi_B|\). Then \(N_A=p_A(1)+p_A(2)\), and likewise for B. Each electron contributes \(\langle\varphi|p_A|\varphi\rangle=|a|^2\), where orthogonality has removed the cross term. Hence

\[
\langle N_A\rangle=2|a|^2,\qquad \langle N_B\rangle=2|b|^2 .
\]

Normalization makes these add to 2, so

\[
\langle N_B\rangle=1+Q,\qquad \langle N_A\rangle=1-Q .
\]

The product of the counting operators has four terms:

\[
N_AN_B=p_A(1)p_B(1)+p_A(2)p_B(2)+p_A(1)p_B(2)+p_A(2)p_B(1).
\]

The first two vanish because \(p_Ap_B=0\) for orthogonal functions: one electron is not counted on both centres. In each of the last two the average factorizes, because the spatial state is a product, and gives \(|a|^2|b|^2\). Therefore

\[
\langle N_AN_B\rangle=2|a|^2|b|^2 .
\]

Inserting the averages,

\[
\delta=2\big(4|a|^2|b|^2-2|a|^2|b|^2\big)=4|a|^2|b|^2=\langle N_A\rangle\langle N_B\rangle=(1-Q)(1+Q)=1-Q^2 .
\]

As a test, the two-electron problem was diagonalized in the full occupation-number space for 20 random bonds with complex hopping. The index obtained from the number correlations differed from \(1-Q^2\) by at most \(1.4\times10^{-14}\).

## What the index measures

Since \(N_A=2-N_B\) in this state, write \(n=\langle N_B\rangle\) and obtain

\[
\delta=2\big[(2-n)n-(2n-\langle N_B^2\rangle)\big]=2\big(\langle N_B^2\rangle-n^2\big)=2\,\mathrm{Var}(N_B).
\]

The index is twice the variance of the population of one atom. Sharing, in this sense, is charge fluctuation between the centres.

For \(Q=0\) the index has its largest value, 1. Where a fully shared pair is scored as two shared electrons, the number shared is \(2\delta\). For \(Q=\pm1\) both electrons sit on one atom, nothing fluctuates, and \(\delta=0\).

The approach to the two limits differs. Near \(Q=0\) the loss of sharing is quadratic, so a weak polarity hardly changes the index. Near the ionic end put \(Q=1-x\) with small \(x\); then \(\delta=2x-x^2\), which is linear in \(x\) to leading order.

## The same law in terms of energies

Let \(D=\varepsilon_A-\varepsilon_B\) be the level difference and \(t\) the hopping. With the mean level as zero of energy,

\[
H=\begin{pmatrix} D/2&-t\\-t^*&-D/2\end{pmatrix},\qquad E^2=\frac{D^2}{4}+|t|^2 .
\]

The bonding level is \(E=-W/2\) with \(W=\sqrt{D^2+4|t|^2}\). To find the charge, differentiate with respect to \(D\). For a normalized eigenstate the derivative of the energy is the average of \(\partial H/\partial D\):

\[
\frac{\partial E}{\partial D}=\frac{|a|^2-|b|^2}{2}=-\frac Q2,
\]

because \(Q=2|b|^2-1=|b|^2-|a|^2\). Direct differentiation gives \(\partial E/\partial D=-D/(2W)\). Thus

\[
Q=\frac{D}{\sqrt{D^2+4|t|^2}},\qquad \delta=1-\frac{D^2}{W^2}=\frac{4|t|^2}{D^2+4|t|^2}.
\]

## Example: a short bond in the regime of GeTe

GeTe is a phase-change material. In its distorted crystal each atom has three shorter and three longer bonds. Take one short bond between p functions pointing along it, with A = Ge and B = Te, and the rough round values \(D=2\) eV, \(t=2\) eV and length 0.28 nm. Then

\[
W=\sqrt{2^2+4\cdot2^2}\ \text{eV}=4.47\ \text{eV},\qquad Q=\frac{2}{4.47}=0.447,\qquad \delta=\frac{16}{20}=0.80 .
\]

The populations are 0.553 on Ge and 1.447 on Te, and their product is again 0.80. Both electrons are on Te with probability 0.524, both on Ge with probability 0.076, and one is on each atom with probability 0.400. In the convention that scores a full pair as two, 1.6 electrons are shared.

## The neutral reference

Suppose that the neutral atoms bring \(1-r\) electrons (A) and \(1+r\) electrons (B). The net transfer is

\[
q=\langle N_B\rangle-(1+r)=Q-r,\qquad\text{so}\qquad \delta=1-(q+r)^2 .
\]

This agrees with \(1-q^2\) when \((q+r)^2=q^2\), that is, when \(r(2q+r)=0\). Either \(r=0\), or \(q\) happens to equal \(-r/2\). The plain law in the net charge therefore holds at every polarity only for \(r=0\).

In GeTe, Ge has two p electrons and Te has four. Spread over three short bonds, they give \(2/3\) and \(4/3\) per bond, so \(r=1/3\). Hence

\[
q=0.447-0.333=0.114,\qquad \text{charge of Ge}=3q=+0.34\,e .
\]

Putting \(q\) into the plain law would give 0.987 instead of 0.80. A nearly neutral atom thus does not imply an evenly shared pair: at \(q=0\) this bond type has \(\delta=1-1/9=8/9\).

A donor–acceptor bond is the extreme case. If B brings both electrons, \(r=1\) and \(q\le0\), and

\[
\delta=1-(1-|q|)^2=2|q|-q^2 .
\]

Here sharing begins in proportion to the charge given away.

## Polarity when the bond is stretched

The static charge \(q\) is not the charge that governs the dipole of a moving bond. Treat the atoms as point charges \(\pm qe\) at distance \(d\), so that the dipole is \(eqd\). Its derivative is

\[
\frac{1}{e}\frac{d(eqd)}{dd}=q+d\,\frac{dQ}{dd},
\]

since \(r\) is constant. Assume that \(D\) is fixed and \(t\propto d^{-2}\), with \(t\) real, so \(d\,(dt/dd)=-2t\). From \(Q=D/W\) and \(\partial W/\partial t=4t/W\),

\[
d\,\frac{dQ}{dd}=-\frac{D}{W^2}\,\frac{4t}{W}\,(-2t)=2\,\frac{D}{W}\,\frac{4t^2}{W^2}=2Q\delta .
\]

For the example this term is \(2(0.447)(0.80)=0.72\), against a static \(q\) of 0.11. In this model most of the dipole change on stretching comes from charge flowing along the bond. For the isolated bond the flow term vanishes at both \(Q=0\) and \(Q=1\): there it needs polarity and sharing together. This rule does not carry over to a solid. In the alternating chain introduced below (hoppings 2 and 1.5 eV, bond lengths 0.28 and 0.323 nm, the same \(d^{-2}\) law), shifting all Te sites along the chain shortens the long bonds while it stretches the short ones, and the flow term is about 3.3 instead of 0.72. With equal bonds it even grows as the polarity falls: about 4.7 at \(D=2\) eV, 20 at \(D=0.5\) eV and 51 at \(D=0.2\) eV. The isolated bond therefore does not account for the dynamical charges of GeTe.

## When the electrons are correlated

The proof used a product state. For a general two-electron state on the two functions, let \(p_{11}\) be the probability of one electron on each centre. The product \(N_AN_B\) is 1 in that configuration and 0 when both electrons are on one atom, so \(\langle N_AN_B\rangle=p_{11}\) and

\[
\delta=2\big[(1-Q)(1+Q)-p_{11}\big]=2(1-p_{11}-Q^2).
\]

This equals \(1-Q^2\) if and only if \(p_{11}=(1-Q^2)/2\), which is the value for independent electrons.

Repulsion favours separate atoms. Keep \(D\) and \(t\) fixed and add a rough effective energy \(U=2\) eV whenever both electrons are on one centre. The exact ground state of this two-site model has \(Q=0.295\) and \(p_{11}=0.546\), so \(\delta=0.733\), while \(1-Q^2=0.913\). The index itself has moved modestly from 0.80, but the law overestimates it by 0.18. In the limit of very strong repulsion \(p_{11}\to1\) and \(Q\to0\); then \(\delta\to0\) although \(1-Q^2\to1\). A spin-restricted mean-field treatment of the repulsion, in which both electrons are required to share one orbital, keeps the law, with changed \(a\) and \(b\).

## When the orbitals spread over more centres

Let each site \(i\) carry one orthonormal function, and let the state be a closed-shell determinant with occupied orbital coefficients \(C_{ik}\). For one spin define \(\rho_{ij}=\sum_kC_{ik}C_{jk}^*\). The pair average in a determinant is a direct term minus an exchange term; for \(i\ne j\) and equal spins,

\[
\langle n_in_j\rangle=\sum_{kl}\big(|C_{ik}|^2|C_{jl}|^2-C_{ik}^*C_{il}C_{jl}^*C_{jk}\big)=\rho_{ii}\rho_{jj}-|\rho_{ij}|^2 .
\]

Opposite spins are uncorrelated. Adding both spins, \(\langle N_i\rangle\langle N_j\rangle-\langle N_iN_j\rangle=2|\rho_{ij}|^2\). With the spin-summed matrix \(P=2\rho\),

\[
\delta_{ij}=4|\rho_{ij}|^2=|P_{ij}|^2 .
\]

Because the occupied orbitals are orthonormal, \(\rho^2=\rho\), hence \(P^2=2P\). Its diagonal element reads \(\sum_j|P_{ij}|^2=2P_{ii}\). Removing the term \(j=i\) and writing \(P_{ii}=1+Q_i\),

\[
\sum_{j\ne i}\delta_{ij}=P_{ii}(2-P_{ii})=1-Q_i^2 .
\]

The law survives for the total index of a site with all others. It does not hold for a single bond once the site also shares electrons elsewhere.

In GeTe each p function points to a short bond on one side and a long bond on the other. Model this as a chain of alternating Ge and Te sites with one electron per site on average, short-bond hopping kept at 2 eV and long-bond hopping 1.5 eV. The charge is \(Q=0.456\), close to the isolated value, and the total index is 0.792. It divides into 0.522 for the short bond, 0.187 for the long bond and 0.083 for all more distant sites. The charge alone therefore gives no sign that the short bond has lost a third of its index.

If the long-bond hopping is raised to 2 eV, the bonds become equal. Each has index 0.351, with \(Q=0.437\) and a total of 0.809. For \(D=0\) as well, the occupied states of the long chain fill half the band and

\[
P_{01}=\frac{2}{2\pi}\int_{-\pi/2}^{\pi/2}\cos k\,dk=\frac2\pi,\qquad \delta_{01}=\frac{4}{\pi^2}\approx0.405 .
\]

Even without any charge transfer, a bond in the uniform chain has less than half the index of an isolated pair.

## Overlapping atomic functions

Let the functions overlap, with overlap matrix \(S\) and real coefficient vector \(c\) normalized by \(c^{T}Sc=1\). Put \(P=2cc^{T}\) and \(g=Sc\), so that \((PS)_{ij}=2c_ig_j\). The Mulliken populations are \((PS)_{AA}\) and \((PS)_{BB}\), with sum \(2c^{T}Sc=2\). The Mayer index is

\[
(PS)_{AB}(PS)_{BA}=4c_Ag_Bc_Bg_A=(PS)_{AA}(PS)_{BB}=1-Q^2 ,
\]

with \(Q\) the Mulliken charge. For Löwdin's orthogonalized functions the coefficients are \(S^{1/2}c\), and the original proof applies directly.

The two charges need not agree. With overlap 0.2 and the same Hamiltonian matrix, Mulliken and Mayer give \(Q=0.449\) and \(\delta=0.798\), while Löwdin's functions give 0.440 and 0.806. These values hold for the mean level taken as zero of energy. With overlap, a fixed off-diagonal element means a different effective hopping at another zero: with the mean level at \(-3\) eV and the same element of \(-2\) eV, the pairs become 0.585 and 0.658 (Mulliken and Mayer) and 0.573 and 0.671 (Löwdin). Charge and index must come from the same partition.

## Spin-orbit coupling, motion, field and heat

Let Te form three perpendicular bonds, each with its own Ge function. A rough spin-orbit splitting of 0.9 eV moves the four \(j=3/2\) states of Te up by 0.3 eV and the two \(j=1/2\) states down by 0.6 eV. Equal hopping in the three bonds lets the Ge functions be combined in the same way, so the problem separates into pairs with \(D=1.7\) eV and \(D=2.6\) eV. Each pair obeys the law, but the index per bond is the average of \(1-Q_j^2\), which lies below \(1-\bar Q^2\) by the variance of \(Q_j\). The numbers are \(\delta=0.799\) and \(1-\bar Q^2=0.804\).

Stretching the bond by 0.02 nm, a rough size for hot vibration, lowers \(t\) to \(2(0.28/0.30)^2=1.74\) eV and the index to 0.752, at fixed \(D\). A field of 0.5 MV/cm along the bond gives a drop of 0.014 eV; if it increases \(D\), the index falls by 0.002. This estimate is for an insulating model bond: crystalline GeTe conducts through its many holes and could not sustain such a field. At 900 K the antibonding occupation per spin state is about \(3\times10^{-13}\) if the bond exchanges electrons with a reservoir whose chemical potential lies at midgap. For a truly isolated bond with exactly two electrons it is only about \(2\times10^{-25}\), because the full gap must then be paid. The band-edge occupation of the alternating chain is about \(5\times10^{-7}\). A vibration also shortens the bond: at 0.02 nm below the rest length the index is 0.843. Averaged over a symmetric Gaussian vibration of 0.02 nm rms it is 0.798, so the index swings widely but its mean hardly moves. For these inputs even this small mean shift is far larger than the effect of electronic excitation.

## The model beside real GeTe

The bond length and the size of the hopping are in the rough range expected for GeTe, but the gaps are not. The isolated bond has a gap of 4.5 eV and the alternating chain 2.2 eV, whereas real GeTe has a gap well below 1 eV. The thermal occupations above therefore belong to the model and should not be carried over to the material. Real GeTe also contains many holes from missing Ge atoms, so its bonding states are not completely filled; that effect is not sized here. Well below 900 K the crystal also becomes cubic on average, so the fixed alternation of short and long bonds used at that temperature is an assumption of the model.

Among the effects that were sized, the isolation of the short bond is the assumption whose failure moves its index most: from 0.80 to 0.52 with the long bonds included. Both the value and the ranking depend on the rough inputs. The short-bond index is 0.67 for a long-bond hopping of 1.0 eV and 0.48 for about 1.6 eV, the hopping that the \(d^{-2}\) law gives for bond lengths near 0.283 and 0.315 nm. A repulsion of \(U=5\) eV alone would lower the index of the isolated bond to 0.50. With \(Q\) correctly counted from one electron per centre, correlation at the chosen \(U\) causes the largest error found in the law within the two-centre model. An index inferred from an atomic charge in such a solid thus needs at least four things stated: the neutral reference, the partition into atoms, whether the index belongs to one bond or to the whole site, and how electron correlation is treated. For a closed-shell determinant with one orthonormal function per site, the charge fixes the total index of a site, \(1-Q_i^2\), but not how it divides among the bonds; for a correlated state it does not in general fix even the total. The numerical output below gives the values to more digits.

## Numbers as computed

```
largest |delta-(1-Q^2)| in 20 random bonds: 1.4e-14
WORKED BOND (rough GeTe regime)
level difference D = 2.0 eV, hopping t = 2.0 eV
bond length = 0.28 nm
bonding level = -2.2361 eV, gap = 4.4721 eV
orbital weight on Ge = 0.2764, on Te = 0.7236
population Ge = 0.5528, Te = 1.4472 electrons
probability both on Ge = 0.0764, both on Te = 0.5236
probability one on each = 0.4000
transferred charge Q = 0.4472 electrons, Q^2 = 0.2000
delocalization index delta = 0.8000
shared electrons 2*delta = 1.6000
variance of Te population = 0.4000
NEUTRAL-ATOM REFERENCE
reference offset r = 0.3333 electrons
net transfer per bond q = 0.1139 electrons
net charge of Ge, three bonds = +0.3416 e
wrong index 1-q^2 = 0.9870
LONG BONDS (alternating chain)
long-bond hopping = 1.5 eV, ring sites = 402
Q = 0.4557 electrons, 1-Q^2 = 0.7923
index short bond = 0.5224, long bond = 0.1867
index to all other sites = 0.7923
index to sites beyond neighbours = 0.0833
equal bonds: Q = 0.4370 electrons, index each = 0.3507
equal bonds: 1-Q^2 = 0.8090
equal bonds and D=0: index each = 0.4053
CORRELATION
effective repulsion U = 2.0 eV, Q = 0.2947 electrons
probability one on each = 0.5465
index = 0.7334, 1-Q^2 = 0.9132
OVERLAP
overlap = 0.2
Mulliken Q = 0.4490 electrons, Mayer index = 0.7984
Lowdin Q = 0.4399 electrons, Lowdin index = 0.8065
SPIN-ORBIT COUPLING
Te p splitting = 0.9 eV, Q per bond = 0.4424 electrons
index per bond = 0.7990, 1-Q^2 = 0.8043
STRETCH, FIELD, HEAT
stretch = 0.02 nm: t = 1.7422 eV, index = 0.7522
field = 0.5 MV/cm: drop over bond = 0.0140 eV
index change by field = -0.00224
T = 900 K: kT = 0.0776 eV
antibonding occupation, single bond = 3.0e-13
chain gap = 2.237 eV, band-edge occupation = 5.5e-07
```
